# Why phonon polaritons outdo metal surface plasmons in room-temperature near-field heat transfer: test program

```python
"""Near-field heat transfer by surface resonances: occupation decides.

Result under test, for two equal half-spaces across a vacuum gap d:
    h_res = kB * f(x) * gamma * F(Q) / (16 pi d^2),  x = hbar*ws/(kB*T)
    f(x) = ((x/2)/sinh(x/2))^2,  F(Q) = -Li2(-Q^2)
h: heat conductance per area; ws: surface resonance (angular frequency);
gamma: damping rate; Q = A/(ws*gamma), where A is the resonance strength in
the reflection coefficient r = r_inf + A/(ws^2 - w^2 - i*gamma*w).
Fields vary as exp(-i w t). Material tuples hold
(eps_inf, hbar*w_LO, hbar*w_TO, hbar*gamma), with energies in eV.
A Drude metal has eps_inf = 1, w_TO = 0 and w_LO = plasma frequency.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_continuous_lyapunov
from scipy.special import spence

kB, hbar, c = const.k, const.hbar, const.c
eV = const.e
rate = eV / hbar                      # angular frequency of 1 eV
T = 300.0
gap = 10e-9
SiC = (6.7, 0.120, 0.098, 0.0006)
gold = (1.0, 9.0, 0.0, 0.040)


def Li2(z):
    return spence(1 - np.asarray(z, dtype=complex))


def thermal_factor(energy, temp=T):
    half = energy * eV / (2 * kB * temp)
    return (half / np.sinh(half))**2


def mean_energy(energy, temp):
    return energy * eV / np.expm1(energy * eV / (kB * temp))


def permittivity(w, mat):
    e_inf, lo, to, g = mat
    return e_inf * (lo**2 - w**2 - 1j*g*w) / (to**2 - w**2 - 1j*g*w)


def resonance(mat):
    """Surface resonance energy, strength A, background r_inf, and Q."""
    e_inf, lo, to, g = mat
    ws = np.sqrt((e_inf * lo**2 + to**2) / (e_inf + 1))
    A = 2 * e_inf * (lo**2 - to**2) / (e_inf + 1)**2
    return ws, A, (e_inf - 1) / (e_inf + 1), A / (ws * g)


def F(Q):
    return float(-Li2(-Q**2).real)


def optical_part(mat, d):
    """Resonant conductance with the thermal factor set to one."""
    return kB * mat[3] * rate * F(resonance(mat)[3]) / (16*np.pi*d**2)


def transmission(r, y):
    """y is exp(-2*kappa*d)."""
    return 4 * np.imag(r)**2 * y / np.abs(1 - r**2 * y)**2


def channels(energies, mat, d, n=2000):
    """Retarded evanescent transmission summed over k, per area: p and s."""
    log_kappa = np.linspace(np.log(1e-6), np.log(30.0), n)
    kappa = np.exp(log_kappa) / d
    weight = kappa**2 * (log_kappa[1] - log_kappa[0]) / (2*np.pi)
    y = np.exp(-2 * kappa * d)
    out = np.empty((2, len(energies)))
    for i, w in enumerate(energies):
        eps = permittivity(w, mat)
        inside = np.sqrt(kappa**2 - (eps - 1) * (w * rate / c)**2)
        r_p = (eps*kappa - inside) / (eps*kappa + inside)
        r_s = (kappa - inside) / (kappa + inside)
        out[0, i] = np.sum(transmission(r_p, y) * weight)
        out[1, i] = np.sum(transmission(r_s, y) * weight)
    return out


def conductance(energies, number, occupied=True):
    f = thermal_factor(energies) if occupied else 1.0
    return kB * rate * trapezoid(f * number, energies) / (2*np.pi)


def static_channels(r, d):
    """Closed form of the wavevector integral without retardation."""
    return r.imag**2 * Li2(r**2).imag / (r**2).imag / (2*np.pi*d**2)


# ---- thermal factor is the temperature derivative of the mean energy
for e in (0.03, 0.117):
    slope = (mean_energy(e, T+0.01) - mean_energy(e, T-0.01)) / 0.02
    assert abs(slope / (kB * thermal_factor(e)) - 1) < 1e-6

# ---- wavevector integral: quadrature against dilogarithm
for r in (0.6 + 0.3j, 1.25 + 0.02j, -0.9 + 0.5j):
    direct = quad(lambda k: k * transmission(r, np.exp(-2*k)) / (2*np.pi),
                  0, 30, points=[0.1, 0.22, 0.5, 2], limit=500)[0]
    assert abs(direct / static_channels(np.array(r), 1.0) - 1) < 1e-6

# ---- pole form of the reflection coefficient
for mat in (SiC, gold):
    ws, A, r_inf, Q = resonance(mat)
    for w in (0.5*ws, 0.97*ws, 1.3*ws):
        eps = permittivity(w, mat)
        pole = r_inf + A / (ws**2 - w**2 - 1j*mat[3]*w)
        assert abs((eps - 1)/(eps + 1) - pole) < 1e-10 * abs(pole)

# ---- Langevin oscillators: heat flow from the covariance matrix
g0, s0 = 0.1, 0.4                     # damping and exp(-k d), with ws = 1
drift = np.array([[0, 0, 1, 0], [0, 0, 0, 1],
                  [-1, -s0, -g0, 0], [-s0, -1, 0, -g0]], dtype=float)
noise = np.diag([0, 0, 2*g0*2.0, 2*g0*1.0])   # temperatures 2 and 1
cov = solve_continuous_lyapunov(drift, -noise)
flow = -s0 * cov[0, 3]
spectral = quad(lambda w: transmission(1/(1 - w*w - 1j*g0*w), s0**2)
                / (2*np.pi), 0, 20,
                points=[np.sqrt(1-s0), np.sqrt(1+s0)], limit=500)[0]
G0 = s0 / 2
assert abs(flow / spectral - 1) < 1e-5
assert abs(flow / (g0/2 * G0**2 / (G0**2 + g0**2/4)) - 1) < 1e-9

# ---- line integral in the presence of a background reflection
r0, a0, b0, s1 = 0.7, 0.04, 0.003, 0.5
line = quad(lambda x: transmission(r0 + a0/(x - 1j*b0), s1**2)
            - transmission(r0 + 0j, s1**2), -2, 2,
            points=[-a0*s1/(1+r0*s1), 0, a0*s1/(1-r0*s1)], limit=500)[0]
G1 = a0*s1 / (1 - r0**2 * s1**2)
assert abs(line / (2*np.pi*b0*G1**2/(G1**2 + b0**2)) - 1) < 1e-5

# ---- sum over wavevectors, without and with the background
ws_SiC, A_SiC, rinf_SiC, Q_SiC = resonance(SiC)
ws_Au, A_Au, rinf_Au, Q_Au = resonance(gold)


def F_numeric(Q, rho):
    return quad(lambda u: u / (1 + np.exp(u)*(1-rho*np.exp(-u))**2/Q**2),
                0, 60, points=[2*np.log(Q)], limit=500)[0]


assert abs(F_numeric(Q_SiC, 0.0) / F(Q_SiC) - 1) < 1e-6
F_background = F_numeric(Q_SiC, rinf_SiC**2)
assert abs(F_background / F(Q_SiC) - 1) < 0.02
F_log = 2*np.log(Q_SiC)**2 + np.pi**2/6
assert abs(F_log / F(Q_SiC) - 1) < 0.01

# ---- full double integral for a Drude surface, all modes occupied
w = np.linspace(1e-6, 8, 200001)
total = trapezoid(static_channels(1/(1 - w**2 - 1j*w/20), 1.0), w)/(2*np.pi)
assert abs(total / (F(20.0) / (20 * 16*np.pi)) - 1) < 1e-3

# ---- s-polarized transmission at vanishing gap
kap, w = 2e7, 0.03
ins = np.sqrt(kap**2 - (permittivity(w, gold) - 1)*(w*rate/c)**2)
assert abs(transmission((kap-ins)/(kap+ins), 1.0)
           / (ins.imag**2/abs(ins)**2) - 1) < 1e-8

# ---- retarded calculation for both materials
grid_SiC = np.concatenate([np.linspace(0.005, 0.09, 150),
                           np.linspace(0.09, 0.13, 1201)[1:],
                           np.linspace(0.13, 0.6, 150)[1:]])
grid_Au = np.logspace(-5, 0, 301)
gaps = (10e-9, 30e-9, 100e-9)
table = []
for d in gaps:
    n_SiC, n_Au = channels(grid_SiC, SiC, d), channels(grid_Au, gold, d)
    if d == gap:
        keep = n_SiC
    table.append([conductance(grid_SiC, n_SiC[0]),
                  conductance(grid_SiC, n_SiC[1]),
                  conductance(grid_Au, n_Au[0]),
                  conductance(grid_Au, n_Au[1])])
SiC_p, SiC_s, Au_p, Au_s = table[0]
coarse = conductance(grid_SiC[::2], channels(grid_SiC[::2], SiC, gap, 1000)[0])
assert abs(coarse / SiC_p - 1) < 0.01
coarse = conductance(grid_Au[::2], channels(grid_Au[::2], gold, gap, 1000)[1])
assert abs(coarse / Au_s - 1) < 0.01

f_SiC, f_Au = thermal_factor(ws_SiC), thermal_factor(ws_Au)
formula_SiC = f_SiC * optical_part(SiC, gap)
assert abs(formula_SiC / SiC_p - 1) < 0.05    # f varies over the split line
band = (grid_SiC >= SiC[2]) & (grid_SiC <= SiC[1])
share = conductance(grid_SiC[band], keep[0][band]) / SiC_p
assert share > 0.9
assert Au_s > Au_p
assert SiC_p + SiC_s > Au_p + Au_s

# ---- control 1: gold above 1 eV, with and without the thermal factor
grid_UV = np.linspace(1.0, 12.0, 2201)
n_UV = channels(grid_UV, gold, gap)[0]
UV_real = conductance(grid_UV, n_UV)
UV_free = conductance(grid_UV, n_UV, occupied=False)
assert abs(UV_free / optical_part(gold, gap) - 1) < 0.2   # retardation
assert UV_free > optical_part(SiC, gap) and UV_real < 1e-6 * SiC_p

# ---- control 2: plasmon with the Q of gold moved to other energies
moved = []
for ws in (ws_SiC, 0.5, 1.0):
    w = np.linspace(1e-4, 3*ws, 12001)
    r = ws**2 / (ws**2 - w**2 - 1j*w*ws/Q_Au)
    moved.append(conductance(w, static_channels(r, gap)))
assert moved[0] > SiC_p and moved[2] < 1e-2 * moved[0]

# ---- sizes of neglected effects
blackbody = 4 * const.sigma * T**3
v_F = 1.4e6                                  # rough Fermi speed of gold, m/s
gamma_surf = gold[3] + v_F / gap / rate
rough_gold = (1.0, gold[1], 0.0, gamma_surf)
Au_surf = conductance(grid_Au, channels(grid_Au, rough_gold, gap)[1])
k_cut = np.log(Q_SiC) / gap
lattice = 0.44e-9                            # rough cubic SiC lattice constant
barrier = 5.0                                # rough vacuum barrier, eV
log_tunnel = -2*gap*np.sqrt(2*const.m_e*barrier*eV)/hbar/np.log(10)
v_air = np.sqrt(8*kB*T / (np.pi * 29*const.atomic_mass))
p_air = 0.01 * SiC_p * 4*T / (3*v_air) / const.torr
secant = ((mean_energy(ws_SiC, T+30) - mean_energy(ws_SiC, T))
          / (30 * kB * f_SiC))
damped = (SiC[0], SiC[1], SiC[2], 2*SiC[3])

U = "W/(m^2 K)"
print(f"temperature {T:.0f} K, kB*T = {kB*T/eV*1e3:.2f} meV")
print(f"main gap {gap*1e9:.0f} nm")
print(f"SiC input: eps_inf {SiC[0]}, LO {SiC[1]*1e3:.0f} meV, "
      f"TO {SiC[2]*1e3:.0f} meV, damping {SiC[3]*1e3:.1f} meV")
print(f"gold input: plasma {gold[1]:.1f} eV, damping {gold[3]*1e3:.0f} meV")
print(f"surface resonance: SiC {ws_SiC*1e3:.1f} meV, gold {ws_Au:.3f} eV")
print(f"x = energy/(kB*T): SiC {ws_SiC*eV/kB/T:.2f}, "
      f"gold {ws_Au*eV/kB/T:.1f}")
print(f"thermal factor f: SiC {f_SiC:.3f}, gold {f_Au:.1e}")
print(f"SiC strength A = {A_SiC*1e6:.0f} meV^2, r_inf = {rinf_SiC:.3f}")
print(f"Q: SiC {Q_SiC:.2f}, gold {Q_Au:.1f}")
print(f"F(Q): SiC {F(Q_SiC):.2f}, gold {F(Q_Au):.2f}")
print(f"SiC F with background {F_background:.2f}, log form {F_log:.2f}")
print(f"damping rate: SiC {SiC[3]*rate:.3e} 1/s, gold {gold[3]*rate:.3e} 1/s")
print(f"optical part (f=1): SiC {optical_part(SiC, gap):.3e} {U}")
print(f"optical part (f=1): gold {optical_part(gold, gap):.3e} {U}")
print(f"optical part ratio gold/SiC "
      f"{optical_part(gold, gap)/optical_part(SiC, gap):.0f}")
print(f"SiC resonance formula {formula_SiC:.3e} {U}")
print(f"SiC retarded p integral {SiC_p:.3e} {U} = {SiC_p*1e-4:.3f} W/(cm^2 K)")
print(f"formula/integral for SiC {formula_SiC/SiC_p:.3f}")
print(f"share of SiC p heat between TO and LO {100*share:.1f} %")
for d, row in zip(gaps, table):
    print(f"gap {d*1e9:.0f} nm, SiC: p {row[0]:.3e}, s {row[1]:.3e} {U}")
    print(f"gap {d*1e9:.0f} nm, gold: p {row[2]:.3e}, s {row[3]:.3e} {U}")
    print(f"gap {d*1e9:.0f} nm, total SiC/gold "
          f"{(row[0]+row[1])/(row[2]+row[3]):.2f}")
print(f"gold p above 1 eV, true occupation {UV_real:.1e} {U}")
print(f"gold p above 1 eV, f set to 1: {UV_free:.3e} {U}")
for ws, h in zip((ws_SiC, 0.5, 1.0), moved):
    print(f"plasmon with Q of gold moved to {ws:.3f} eV: {h:.3e} {U}")
print(f"bound on propagating waves (blackbody) {blackbody:.2f} {U}")
print(f"thermal factor at 2.5 eV (interband shift) {thermal_factor(2.5):.1e}")
print(f"gold: rough Fermi speed {v_F:.1e} m/s, "
      f"mean free path {v_F/(gold[3]*rate)*1e9:.0f} nm")
print(f"gold damping with surface scattering {gamma_surf*1e3:.0f} meV")
print(f"gold s part with surface scattering {Au_surf:.3e} {U}")
print(f"SiC cutoff wavevector {k_cut*1e-9:.3f} 1/nm, "
      f"times {lattice*1e9:.2f} nm lattice constant = {k_cut*lattice:.2f}")
print(f"tunnelling exponent, {barrier:.0f} eV barrier: "
      f"10^({log_tunnel:.0f})")
print(f"air pressure carrying 1 % of SiC p heat {p_air:.2f} Torr")
print(f"secant/tangent conductance for 30 K difference {secant:.3f}")
print(f"SiC formula with doubled damping "
      f"{f_SiC*optical_part(damped, gap):.3e} {U}")
print("verified")
```

It prints:

```
temperature 300 K, kB*T = 25.85 meV
main gap 10 nm
SiC input: eps_inf 6.7, LO 120 meV, TO 98 meV, damping 0.6 meV
gold input: plasma 9.0 eV, damping 40 meV
surface resonance: SiC 117.4 meV, gold 6.364 eV
x = energy/(kB*T): SiC 4.54, gold 246.2
thermal factor f: SiC 0.225, gold 7.5e-103
SiC strength A = 1084 meV^2, r_inf = 0.740
Q: SiC 15.39, gold 159.1
F(Q): SiC 16.59, gold 53.05
SiC F with background 16.64, log form 16.59
damping rate: SiC 9.116e+11 1/s, gold 6.077e+13 1/s
optical part (f=1): SiC 4.153e+04 W/(m^2 K)
optical part (f=1): gold 8.854e+06 W/(m^2 K)
optical part ratio gold/SiC 213
SiC resonance formula 9.334e+03 W/(m^2 K)
SiC retarded p integral 9.440e+03 W/(m^2 K) = 0.944 W/(cm^2 K)
formula/integral for SiC 0.989
share of SiC p heat between TO and LO 99.2 %
gap 10 nm, SiC: p 9.440e+03, s 3.216e+01 W/(m^2 K)
gap 10 nm, gold: p 7.947e+00, s 1.644e+03 W/(m^2 K)
gap 10 nm, total SiC/gold 5.73
gap 30 nm, SiC: p 1.065e+03, s 3.040e+01 W/(m^2 K)
gap 30 nm, gold: p 2.645e+00, s 6.162e+02 W/(m^2 K)
gap 30 nm, total SiC/gold 1.77
gap 100 nm, SiC: p 1.070e+02, s 2.619e+01 W/(m^2 K)
gap 100 nm, gold: p 7.930e-01, s 7.964e+01 W/(m^2 K)
gap 100 nm, total SiC/gold 1.66
gold p above 1 eV, true occupation 1.5e-12 W/(m^2 K)
gold p above 1 eV, f set to 1: 8.777e+06 W/(m^2 K)
plasmon with Q of gold moved to 0.117 eV: 3.745e+04 W/(m^2 K)
plasmon with Q of gold moved to 0.500 eV: 5.902e+01 W/(m^2 K)
plasmon with Q of gold moved to 1.000 eV: 6.444e+00 W/(m^2 K)
bound on propagating waves (blackbody) 6.12 W/(m^2 K)
thermal factor at 2.5 eV (interband shift) 9.4e-39
gold: rough Fermi speed 1.4e+06 m/s, mean free path 23 nm
gold damping with surface scattering 132 meV
gold s part with surface scattering 2.303e+03 W/(m^2 K)
SiC cutoff wavevector 0.273 1/nm, times 0.44 nm lattice constant = 0.12
tunnelling exponent, 5 eV barrier: 10^(-100)
air pressure carrying 1 % of SiC p heat 0.61 Torr
secant/tangent conductance for 30 K difference 1.132
SiC formula with doubled damping 1.120e+04 W/(m^2 K)
verified
```
